# Wannier-basis velocity, orbital positions and the choice of unit cell

**Q:** I have a Wannier Hamiltonian $H_k$ and want the optical conductivity. The velocity is $\partial_kH_k/\hbar$, as it is for a band energy. Why should I need anything else?

**A:** Because $H_k$ is a matrix, and its basis has positions of its own. Begin with the definition of velocity, the Heisenberg rate of change of position,

$$v=\frac{i}{\hbar}[H,r].$$

Here $H$ is the one-body Hamiltonian and $r$ one Cartesian component of position. For $H=p^2/2m+V(r)$, $[p^2/2m,r]=-i\hbar p/m$ and $[V,r]=0$, so $v=p/m$. If the potential is nonlocal, $[V,r]$ contributes too, and the commutator remains the definition.

Let $|Rn\rangle$ be orthonormal Wannier functions, with $R$ the lattice vector and $n$ the orbital. Write

$$H_{nm}(R)=\langle 0n|H|Rm\rangle,\qquad X_{nm}(R)=\langle 0n|r|Rm\rangle .$$

I use Bloch sums $|kn\rangle=\sum_Re^{ikR}|Rn\rangle$, whose phases contain lattice vectors alone. A translation-invariant operator $O$ then has the matrix $O_k=\sum_Re^{ikR}\langle0n|O|Rm\rangle$. In several dimensions, $kR$ means $\mathbf k\cdot\mathbf R$, and the prefactor $R$ that appears on differentiation is the component along $r$.

**Q:** The Wannier functions span a few bands, not the whole space. Can you take the commutator inside that subspace?

**A:** Yes, if the subspace is invariant under $H$. Let $P$ project on it, with $PH=HP$. Since $P^2=P$, this gives $PH=PHP$ and $HP=PHP$, so

$$P[H,r]P=PHrP-PrHP=(PHP)(PrP)-(PrP)(PHP).$$

Without invariance, the complement $Q=1-P$ adds $PHQrP-PrQHP$, which matrices confined to $P$ cannot supply. An isolated group of bands meets the condition. A subspace whose functions mix with the states left out does not.

**Q:** Position is not translation invariant. How do you form its Bloch sum?

**A:** I form the Bloch sum of the commutator, which is invariant because a translation adds only a constant to $r$. Moving both functions back by $R'$ gives

$$\langle R'p|r|Rm\rangle=X_{pm}(R-R')+R'\,\delta_{pm}\delta_{RR'},$$

where the last term comes from the added constant and orthonormality. Insert the completeness of $P$ between $H$ and $r$:

$$\begin{aligned}
\langle0n|[H,r]|Rm\rangle
&=\sum_{R'p}H_{np}(R')\left[X_{pm}(R-R')+R'\delta_{pm}\delta_{RR'}\right]\\
&\quad-\sum_{R'p}X_{np}(R')H_{pm}(R-R').
\end{aligned}$$

The delta term is $R\,H_{nm}(R)$. Multiply by $e^{ikR}=e^{ikR'}e^{ik(R-R')}$ and sum over $R$. The convolutions become matrix products, and $\sum_RRe^{ikR}H(R)=-i\partial_kH_k$. With $A_k=\sum_Re^{ikR}X(R)$,

$$[H,r]_k=[H_k,A_k]-i\partial_kH_k .$$

Multiplication by $i$ gives $M_k\equiv\hbar v_k=\partial_kH_k+i[H_k,A_k]$. Now separate the Wannier centres, $\tau_n=X_{nn}(0)$, from all other position elements, whose Bloch sum is $D_k$. With $\tau=\mathrm{diag}(\tau_n)$,

$$\boxed{M_k=\partial_kH_k+i[H_k,\tau]+i[H_k,D_k]} .$$

**Q:** What do the two commutators mean physically?

**A:** The first corrects the length of each hop. Its elements are $i(H_k)_{nm}(\tau_m-\tau_n)$, so

$$\left(\partial_kH_k+i[H_k,\tau]\right)_{nm}
=i\sum_Re^{ikR}\,(R+\tau_m-\tau_n)\,H_{nm}(R).$$

The bracket is the real displacement between the two centres. The derivative alone uses $R$, the displacement between the labels of their cells.

The second commutator contains the position elements between different Wannier functions. Hopping contributes to it, but it can be nonzero without any hopping. For an isolated atom with two levels on one centre, $H=\mathrm{diag}(\varepsilon_1,\varepsilon_2)$ and $\partial_kH=[H,\tau]=0$. What remains is $M_{12}=i(\varepsilon_1-\varepsilon_2)D_{12}$, the atomic dipole transition.

**Q:** Some Hamiltonians carry the orbital positions in their Bloch phases. Must I add $i[H,\tau]$ there as well?

**A:** No, that would count it twice. With phases $e^{ik(R+\tau_n)}$ the matrix is $\tilde H_{nm}=e^{ik(\tau_m-\tau_n)}(H_k)_{nm}$, and

$$\partial_k\tilde H_{nm}=e^{ik(\tau_m-\tau_n)}\left[\partial_kH_k+i[H_k,\tau]\right]_{nm}.$$

The derivative already contains the centre term. The dipole term must still be added, transformed with the same phases.

**Q:** Back to your convention. Suppose I drop the centre term. Why is the error tied to the unit cell, rather than being some fixed inaccuracy?

**A:** Assign each orbital to a different cell, $|Rn\rangle'=|R+L_n,n\rangle$, with $L_n$ a lattice vector. No function has changed, only its label. Then $H'_{nm}(R)=H_{nm}(R+L_m-L_n)$, and its Bloch sum is

$$H'_{k,nm}=e^{ikL_n}H_{k,nm}e^{-ikL_m},\qquad H'_k=U^\dagger H_kU,\quad U=\mathrm{diag}(e^{-ikL_n}).$$

Let $\Lambda=\mathrm{diag}(L_n)$. Differentiating the phases yields a factor $i(L_n-L_m)$, while $[H,\Lambda]_{nm}=H_{nm}(L_m-L_n)$. Therefore

$$\partial_kH'_k=U^\dagger\left(\partial_kH_k-i[H_k,\Lambda]\right)U .$$

The position elements obey $X'_{nm}(R)=X_{nm}(R+L_m-L_n)+L_n\delta_{nm}\delta_{R0}$. Thus $\tau'=\tau+\Lambda$ and $D'_k=U^\dagger D_kU$. Since $\tau'$ is diagonal and commutes with $U$,

$$i[H'_k,\tau']=U^\dagger\left(i[H_k,\tau]+i[H_k,\Lambda]\right)U .$$

The two terms in $\Lambda$ cancel in the sum, so $M'_k=U^\dagger M_kU$. Omitting $i[H,\tau]$ removes the cancellation. Omitting $i[H,D]$ does not: the result is then independent of the cell, but still incomplete.

**Q:** My band velocities never changed when I relabelled orbitals. Doesn't that contradict you?

**A:** It agrees. Let $H_k|a\rangle=E_a|a\rangle$; the relabelled eigenvectors are $U^\dagger|a\rangle$. The change in the element of $\partial_kH$ between bands $a$ and $b$ is

$$-i\langle a|[H_k,\Lambda]|b\rangle=-i(E_a-E_b)\langle a|\Lambda|b\rangle .$$

It vanishes for $a=b$, so band slopes are safe. Between bands of different energy it is generally nonzero. It also vanishes if all $L_n$ have the same component along the field, since $\Lambda$ is then a multiple of the identity.

**Q:** Show me a case where I know the right answer beforehand.

**A:** Take a uniform chain with one orbital per site, spacing $b$ and hopping $-t$. Describe it with a doubled cell, $a=2b$, $\tau=\mathrm{diag}(0,b)$ and no dipoles. Its off-diagonal element is

$$h=-t(1+e^{-2ikb})=-2t\cos(kb)\,e^{-ikb}.$$

The eigenvectors are $(1,s\,e^{ikb})/\sqrt2$ with $s=\pm1$ and $E_s=-2ts\cos kb$. The two contributions to $M_{12}$ are

$$\partial_kh=2itb\,e^{-2ikb},\qquad ibh=-itb(1+e^{-2ikb}).$$

Their sum is $itb(e^{-2ikb}-1)=2tb\sin(kb)\,e^{-ikb}$. This has the same phase as $h$, up to a sign, so the full $M$ is diagonal in the bands. Its diagonal elements $2tbs\sin kb$ equal $\partial_kE_s$, and there is no interband transition, as translation by one site requires.

With the derivative alone, the element between $s=+1$ and $s=-1$ is

$$\tfrac12\left[-e^{ikb}\partial_kh+e^{-ikb}(\partial_kh)^*\right]
=\tfrac12\left[-2itb\,e^{-ikb}-2itb\,e^{ikb}\right]=-2itb\cos kb .$$

For $t=1$ eV, $b=3$ Å and $k=0.30$ Å$^{-1}$ its magnitude is $6\cos(0.9)=3.73$ eV Å. Doubling the cell has created an absorption that does not exist.

**Q:** That chain has no dipoles, and you chose its positions by hand. What happens when the Wannier functions come from a real-space problem?

**A:** Take an electron in a one-dimensional potential with period 6 Å and two Gaussian wells per cell, at 1.5 and 4.0 Å, with depths 20 and 16 eV and shape $e^{-x^2/2w^2}$, $w=0.6$ Å. The two lowest bands are separated from the third by 7.26 eV. Projection on these bands of Gaussian trial functions of the same shape, with $w=0.9$ Å and centred on the wells, followed by symmetric orthonormalization, gives Wannier functions centred at 1.502 and 3.971 Å in cell A. Cell B takes the second function from the cell to the left, at $3.971-6=-2.029$ Å.

The short bond has length $3.971-1.502=2.469$ Å and hopping magnitude 0.798 eV. The long bond has length $6-2.469=3.531$ Å and hopping magnitude 0.150 eV. The derivative assigns these hops quite different lengths:

- In cell A, the short hop has length 0 and the long hop 6 Å, giving $6\times0.150=0.90$ eV Å.
- In cell B, the short hop has length 6 Å and the long hop 0, giving $6\times0.798=4.79$ eV Å.

These estimates leave out further hops and the rotation to the band basis. The computed interband magnitudes at $k=0.30$ Å$^{-1}$, in eV Å, are:

| Velocity used | Cell A | Cell B |
|---|---:|---:|
| $\partial_kH$ | 0.763 | 4.747 |
| $\partial_kH+i[H,D]$ | 0.840 | 4.848 |
| $\partial_kH+i[H,\tau]$ | 2.096 | 2.096 |
| full | 2.205 | 2.205 |

The momentum element taken directly from the plane-wave states is also 2.205 eV Å. For the full matrices, at the tested $k$ points off the construction mesh, the largest deviation from the momentum elements is $8\times10^{-13}$ eV Å. In a subspace of bare orthonormalized Gaussians, which is not invariant under $H$, the deviation is 0.58 eV Å. That is the missing contribution of $Q$.

**Q:** A matrix element is not an observable. Does the difference survive in a measurable response?

**A:** Consider the static polarizability with the lower band filled by both spins and local-field effects neglected. Only transitions between the two Wannier bands are counted; transitions to the third and higher bands also contribute to the polarizability of the continuum model and are left out. A field $\mathcal E$ adds $Fr$ to the energy of an electron of charge $-e$, with $F=e\mathcal E$. Let $\Delta=E_2-E_1$. To first order the lower state acquires the amplitude $-Fr_{21}/\Delta$ of the upper one, so its mean position moves by $-2F|r_{12}|^2/\Delta$. From $M=i[H,r]$, $|M_{12}|=\Delta|r_{12}|$. With two spins, the two-band polarizability per cell is

$$\frac{\alpha}{e^2}=4\left\langle\frac{|M_{12}|^2}{\Delta^3}\right\rangle_k ,$$

where the brackets average over $k$. The full velocity gives 0.522 Å$^2$/eV in either cell. The derivative alone gives 0.075 in cell A and 2.583 in cell B, which are 0.14 and 4.9 times the full value.

A separate calculation applies a small field to open chains of two lengths, built from the same two Wannier functions per cell and so confined to the same two bands, and takes the difference, so that the end contributions cancel. It uses positions and no velocity formula, and also gives 0.522 Å$^2$/eV. Leaving out only the dipoles gives 0.475 in both cells, 9% below the full value. This error is the same for either labelling, but its size belongs to these particular Wannier functions: mixing the two functions of a cell changes which position elements count as centres and which as dipoles. A rotation of the pair by 0.03 rad, one way or the other, moves the result without dipoles to 1.10 or 0.73 times the full value. In one dimension the eigenfunctions of $PrP$ can serve as Wannier functions; here their centres are again 1.502 and 3.971 Å, $D=0$, and the error vanishes. In several dimensions the projected components of position generally do not commute, so $D$ cannot in general be removed for all directions at once.

**Q:** In DFT+DMFT there are no sharp bands. Perhaps the self-energy spoils your transformation?

**A:** First the sharp-band conductivity. A field $\mathcal E_0\cos\Omega t$, described by a vector potential, couples two states with amplitude $e\mathcal E_0|v_{12}|/(2\Omega)$ for absorption. The golden rule gives the absorbed power

$$\hbar\Omega\,\frac{2\pi}{\hbar}\frac{e^2\mathcal E_0^2|v_{12}|^2}{4\Omega^2}\delta(\Delta-\hbar\Omega).$$

Equate it to $\tfrac12\mathcal E_0^2L\,\mathrm{Re}\,\sigma$ for length $L$. Put $\omega=\hbar\Omega$ and $v=M/\hbar$, then sum over two spins and the $k$ points:

$$\mathrm{Re}\,\sigma=\frac{2\pi e^2}{\hbar a}\left\langle\frac{|M_{12}|^2}{\omega}\delta(\Delta-\omega)\right\rangle_k .$$

Next write $\delta(\Delta-\omega)=\int d\varepsilon\,\delta(\varepsilon-E_1)\delta(\varepsilon+\omega-E_2)$. Without vertex corrections, interactions replace the sharp levels by the spectral matrix $S=i(G-G^\dagger)/2\pi$, where $G=(\varepsilon-H_k-\Sigma)^{-1}$. This is the bubble approximation:

$$\mathrm{Re}\,\sigma=\frac{2\pi e^2}{\hbar a}\left\langle\int d\varepsilon\,\frac{f(\varepsilon)-f(\varepsilon+\omega)}{\omega}\,
\mathrm{Tr}\left[M_kS(\varepsilon)M_kS(\varepsilon+\omega)\right]\right\rangle_k ,$$

with $f$ the Fermi function. Let $\Sigma$ be local to each site, and move all orbitals of a site together. Then $U$ is a single phase within each block of $\Sigma$, so $U^\dagger\Sigma U=\Sigma$. It follows that $G'=U^\dagger GU$ and $S'=U^\dagger SU$. With $M'=U^\dagger MU$, the factors $UU^\dagger$ cancel and the trace is unchanged.

To try this at zero temperature, I give site $n$ the model self-energy $V_n^2/(\varepsilon-\mu+i\gamma)-i\gamma$, with $V_1=1.5$ eV, $V_2=1.0$ eV and $\gamma=0.1$ eV. The chemical potential $\mu$ lies at midgap. It is a prescribed function, not a self-consistent DMFT solution. The full conductivity peaks at 4.60 eV with the value $0.784\,e^2$Å$/\hbar$ in both cells. At that photon energy, $\partial_kH$ alone gives 0.111 in cell A and 3.748 in cell B, in the same unit.

**Q:** The Hubbard interaction is also part of the Hamiltonian. Should it not enter $[H,r]$?

**A:** It should, if the truncated model is taken literally. For $H_U=U_{\rm H}\sum_in_{i\uparrow}n_{i\downarrow}$, the diagonal position operator $\sum_{i\sigma}\tau_in_{i\sigma}$ commutes with the interaction, since both contain only densities. A dipole between orbitals 1 and 2 does not. Using $[n_{1\sigma},c^\dagger_{1\sigma}]=c^\dagger_{1\sigma}$ and $[n_{2\sigma},c_{2\sigma}]=-c_{2\sigma}$,

$$\left[H_U,\sum_\sigma c^\dagger_{1\sigma}c_{2\sigma}\right]
=U_{\rm H}\sum_\sigma\left(n_{1,-\sigma}-n_{2,-\sigma}\right)c^\dagger_{1\sigma}c_{2\sigma}.$$

This is a hop whose amplitude depends on the other spin. With $U_{\rm H}=4$ eV and the short-bond dipole of 0.0312 Å, its largest element between occupation-number states is $4\times0.0312=0.125$ eV Å; between the two-site singlet and a doubly occupied site it is $\sqrt2$ times larger, 0.176 eV Å. The one-body $M$ used above omits it.

The full Coulomb interaction depends on positions alone and commutes with the total position in the complete space. That property can be lost on truncation. Projected on a few orbitals, even the full Coulomb interaction need not commute with the projected position, because the products that pass through the omitted states are missing. The Hubbard term with off-diagonal dipoles is one example of such a truncated model.

In DFT+U with a frozen orbital potential, that potential is a one-body term and belongs in $H_k$. If it acts within the Wannier functions of one site, all assigned to the same cell, it does not depend on $k$. If those functions share a centre, it also commutes with $\tau$, and it can then enter $M$ explicitly only through $i[H,D]$.

For reference, the two bands of the double-well model run from $-12.01$ to $-11.93$ eV and from $-8.83$ to $-8.53$ eV, and the midgap chemical potential is $-10.38$ eV.

## Computed values

```
lattice constant 6.0 A; wells at 1.5, 4.0 A
well depths 20, 16 eV; width 0.6 A
trial Gaussian width 0.9 A; k mesh 25 points
band 1: -12.009 to -11.930 eV
band 2: -8.828 to -8.532 eV
band 3: -1.268 to 1.081 eV
gap 1-2 3.102 eV; gap 2-3 7.264 eV
cell A: Wannier centres 1.5019, 3.9710 A
cell B: Wannier centres 1.5019, -2.0290 A
on-site energies -11.757, -8.895 eV
|hopping| short bond 0.798 eV, long bond 0.150 eV
|dipole| short bond 0.0312 A, long bond 0.0135 A
largest error of velocity formula 7.9e-13 eV A
same, non-invariant Gaussian subspace 0.581 eV A
interband |M12| at k = 0.30 1/A, from momentum: 2.2049 eV A
  |M12| dH/dk only: cell A 0.7633, cell B 4.7474 eV A
  |M12| dH/dk + dipoles: cell A 0.8399, cell B 4.8482 eV A
  |M12| dH/dk + centres: cell A 2.0955, cell B 2.0955 eV A
  |M12| full: cell A 2.2049, cell B 2.2049 eV A
polarizability per cell, finite field: 0.52230 A^2/eV (times e^2)
  dH/dk only: cell A 0.07501, cell B 2.58298 A^2/eV
  dH/dk + dipoles: cell A 0.08598, cell B 2.68318 A^2/eV
  dH/dk + centres: cell A 0.47462, cell B 0.47462 A^2/eV
  full: cell A 0.52230, cell B 0.52230 A^2/eV
bubble moment / finite-field value: 1.0244
self-energy pole strengths 1.5, 1.0 eV; damping 0.1 eV
chemical potential (midgap) -10.379 eV
full conductivity peaks at photon energy 4.60 eV
  sigma there, dH/dk only: cell A 0.1107, cell B 3.7476 e^2 A/hbar
  sigma there, full: cell A 0.7840, cell B 0.7840 e^2 A/hbar
largest A-B difference, dH/dk only: 3.7435 e^2 A/hbar
doubled chain: t = 1.0 eV, spacing 3.0 A, k = 0.30 1/A
  interband element: dH/dk only 3.7297, full 0.0000 eV A
Hubbard U 4.0 eV: largest interaction-current element 0.1247 eV A
```
